**Numerical test of the drift on periodic open orbits**

The program tests $\langle\mathbf v_\perp\rangle=-(\hbar/eBT)\,\hat{\mathbf b}\times\mathbf G$, where $\mathbf G$ is the reciprocal-lattice vector traversed in the period $T$, $\hat{\mathbf b}$ is the field direction, $B$ the field strength and $-e$ the electron charge. For a triclinic band it integrates the equations of motion at three field strengths and asserts that the mean transverse velocity is perpendicular to $\mathbf G$ and independent of $B$. The trajectory, a line integral over the orbit and a finite-difference derivative of the $\mathbf k$-space area all give a speed of 1.948719 in units with $\hbar=e=1$. For a rough model of the inner $\sigma$-hole tube of MgB$_2$, trajectories at 20, 30 and 60 T agree with the elliptic-integral formula, with a drift of about 657 km/s. Further assertions cover the reversed drift of the opposite orbit, the logarithmic fall of the classical drift near the last open orbit and the absence of transverse drift on a closed orbit. Within a few thousandths of nm$^{-1}$ of the critical $k_x$, the classical drift does not describe an electron at 30 T, because its wave can pass to the opposite open orbit, with a probability of nearly one half at the critical value. The program also sizes phonon dressing, scattering, the Zeeman shift, thermal energy and a change of mass. It estimates tunnelling to the outer tube as well, with a breakdown field of about 2300 T; the recipe for this estimate is tested on a two-level crossing, not on the tubes themselves.

## Program and output

```python
"""Mean drift of a band electron on a periodic open orbit in a magnetic field.

Result under test: if k advances by a reciprocal-lattice vector G in a period T,
the mean velocity transverse to the field B (unit vector b) is
    <v_perp> = -(hbar / (e B T)) b x G,
perpendicular to G, with the field-independent magnitude
    |G| / integral(dl / |v_perp|) = |G| / (hbar |dA/dE|),
where dl is the orbit element in k space, E the energy and A the k-space area
per period between the orbit and a fixed line parallel to G.
Electron charge is -e.  The triclinic test uses hbar = e = 1.  The MgB2 model
uses nm, ps, eV and T; a velocity of 1 nm/ps equals 1 km/s.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import ellipkm1


def trajectory(velocity, k_start, field, e_over_hbar, t_end, event=None):
    """Integrate k and position r together from the equations of motion."""
    bx, by, bz = field

    def rates(t, y):
        vx, vy, vz = velocity(y[:3])
        return [-e_over_hbar * (vy * bz - vz * by),
                -e_over_hbar * (vz * bx - vx * bz),
                -e_over_hbar * (vx * by - vy * bx), vx, vy, vz]

    start = np.concatenate((k_start, np.zeros(3)))
    return solve_ivp(rates, (0, t_end), start, method="DOP853", rtol=1e-11,
                     atol=1e-11, events=event, dense_output=True)


def open_period(velocity, k_start, field, e_over_hbar, lattice_vector, t_end):
    """Follow the orbit until the phase k.lattice_vector has changed by 2 pi."""
    def wound(t, y):
        return abs(np.dot(y[:3] - k_start, lattice_vector)) - 2 * np.pi
    wound.terminal = True
    run = trajectory(velocity, k_start, field, e_over_hbar, t_end, wound)
    assert len(run.t_events[0]) == 1
    final = run.y_events[0][0]
    return run.t_events[0][0], final[:3] - k_start, final[3:], run


# ---------- general test: triclinic band, oblique G ----------
a = np.array([[1.0, 0.1, 0.0], [0.3, 1.2, 0.1], [-0.2, 0.25, 0.9]])
b = 2 * np.pi * np.linalg.inv(a).T
bonds = np.array([a[0], a[1], a[2], a[0] - a[1]])
hops = np.array([1.0, 0.15, 0.10, 0.10])
axis = (a[1] + a[2]) / np.linalg.norm(a[1] + a[2])
G_expected = b[1] - b[2]
G_length = np.linalg.norm(G_expected)
phase_sum = 1.3      # conserved value of k.(a2 + a3)
energy = 0.3


def lattice_velocity(k):
    return 2 * (hops * np.sin(bonds @ k)) @ bonds


def sheet_phase(level, phase2):
    """Phase k.a1 on the open sheet at the given energy."""
    amplitude = 2 * hops[0] + 2 * hops[3] * np.exp(-1j * phase2)
    rest = (level + 2 * hops[1] * np.cos(phase2)
            + 2 * hops[2] * np.cos(phase_sum - phase2))
    return np.arccos(-rest / abs(amplitude)) - np.angle(amplitude)


def sheet_k(level, phase2):
    phases = np.array([sheet_phase(level, phase2), phase2, phase_sum - phase2])
    return phases.T @ b / (2 * np.pi)


k_begin = sheet_k(energy, 0.4)
assert abs(-2 * hops @ np.cos(bonds @ k_begin) - energy) < 1e-12

phase_grid = np.linspace(0, 2 * np.pi, 4001)
curve = sheet_k(energy, phase_grid)
chords = np.linalg.norm(np.diff(curve[::2], axis=0), axis=1)
v_mid = np.array([lattice_velocity(k) for k in curve[1::2]])
v_mid_perp = v_mid - np.outer(v_mid @ axis, axis)
speed_line = G_length / np.sum(chords / np.linalg.norm(v_mid_perp, axis=1))


def sheet_area(level):
    cell = np.linalg.norm(np.cross(b[0], G_expected))
    return np.mean(sheet_phase(level, phase_grid[:-1])) * cell / (2 * np.pi)


step = 1e-3
area_slope = (sheet_area(energy + step) - sheet_area(energy - step)) / (2 * step)
speed_area = G_length / abs(area_slope)

general_means = []
for strength in (0.5, 1.0, 3.0):
    period, G_found, shift, run = open_period(
        lattice_velocity, k_begin, strength * axis, 1.0, a[1], 1e4)
    sign = np.sign(G_found @ G_expected)
    assert np.allclose(G_found, sign * G_expected, atol=1e-6)
    mean = shift / period
    mean_perp = mean - (mean @ axis) * axis
    assert abs(mean_perp @ G_found) < 1e-6 * G_length
    assert np.allclose(mean_perp, -np.cross(axis, G_found) / (strength * period),
                       atol=1e-6)
    assert abs(np.linalg.norm(mean_perp) / speed_line - 1) < 1e-5
    assert abs(np.linalg.norm(mean_perp) / speed_area - 1) < 1e-5
    general_means.append(mean)
assert np.allclose(general_means, general_means[0], atol=1e-6)
general_speed = np.linalg.norm(mean_perp)
general_cosine = abs(mean_perp @ G_found) / (general_speed * G_length)
general_parallel = mean @ axis
assert abs(general_parallel) > 1e-3   # motion along B need not average to zero

# The departure from uniform drift is periodic, so long averages converge as 1/t.
long_run = trajectory(lattice_velocity, k_begin, strength * axis, 1.0, 5.37 * period)
late = long_run.y[3:, -1] - mean * 5.37 * period
early = run.sol(0.37 * period)[3:] - mean * 0.37 * period
assert np.allclose(late, early, atol=1e-6)

# ---------- MgB2 inner sigma tube, rough rounded parameters ----------
hbar = const.hbar / const.e * 1e12                  # eV ps
e_over_hbar = const.e / const.hbar * 1e-18          # 1/(T nm^2)
band_top, hop_z, mass, c_axis = 0.40, 0.09, 0.30, 0.352
outer_mass, coupling, free_path = 0.60, 1.0, 100.0
field_main, temperature = 30.0, 4.0
free_curvature = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # eV nm^2
curvature = free_curvature / mass
G_tube = 2 * np.pi / c_axis
x_axis = np.array([1.0, 0.0, 0.0])
c_vector = np.array([0.0, 0.0, c_axis])


def tube_velocity(k):
    return np.array([-2 * curvature * k[0], -2 * curvature * k[1],
                     2 * hop_z * c_axis * np.sin(c_axis * k[2])]) / hbar


def tube_ky(kx, kz):
    return np.sqrt((band_top - 2 * hop_z * np.cos(c_axis * kz)) / curvature - kx**2)


def drift_formula(kx, top=band_top, curv=curvature):
    depth = top - curv * kx**2
    upper = depth + 2 * hop_z
    return (np.pi * np.sqrt(curv * upper) / hbar
            / ellipkm1((depth - 2 * hop_z) / upper))


def tube_run(kx, strength, side=1, velocity=tube_velocity):
    start = np.array([kx, side * tube_ky(kx, 0.0), 0.0])
    return open_period(velocity, start, strength * x_axis, e_over_hbar,
                       c_vector, 1e3)


field_table = []
for strength in (20.0, 30.0, 60.0):
    period, G_found, shift, run = tube_run(0.0, strength)
    assert np.allclose(G_found, [0, 0, -G_tube], atol=1e-6)
    assert abs(shift[2]) < 1e-5 * abs(shift[1])
    assert abs(-shift[1] / period / drift_formula(0.0) - 1) < 1e-6
    assert abs(-shift[1] * e_over_hbar * strength / G_tube - 1) < 1e-6
    field_table.append((strength, period, -shift[1], -shift[1] / period))
    if strength == field_main:
        main_period, main_shift, main_run = period, shift, run

opposite_period, _, opposite_shift, _ = tube_run(0.0, field_main, side=-1)
assert np.allclose(opposite_shift, -main_shift, atol=1e-5)

kx_critical = np.sqrt((band_top - 2 * hop_z) / curvature)
kx_table = []
for kx in (0.5, 1.0, 1.3):
    assert kx < kx_critical
    period, _, shift, _ = tube_run(kx, field_main)
    assert abs(-shift[1] / period / drift_formula(kx) - 1) < 1e-5
    kx_table.append((kx, -shift[1] / period))
drift_near_critical = drift_formula(kx_critical - 1e-6)
# Near the separatrix 1/drift grows by equal steps per decade of distance.
inverse = [1 / drift_formula(kx_critical - 10.0**-n) for n in (6, 7, 8)]
assert abs((inverse[2] - inverse[1]) / (inverse[1] - inverse[0]) - 1) < 1e-3

# A closed orbit beyond the critical kx: no transverse drift, motion along B remains.
kx_closed = 1.6
assert kx_closed > kx_critical
closed_start = np.array([kx_closed, tube_ky(kx_closed, np.pi / c_axis), np.pi / c_axis])


def crosses_zone_face(t, y):
    return y[2] - np.pi / c_axis


closed = trajectory(tube_velocity, closed_start, field_main * x_axis,
                    e_over_hbar, 8.0, crosses_zone_face)
late_events = np.flatnonzero(closed.t_events[0] > 1e-3)
closed_period = closed.t_events[0][late_events[1]]
closed_end = closed.y_events[0][late_events[1]]
assert np.allclose(closed_end[:3], closed_start, atol=1e-6)
assert np.all(abs(closed_end[4:]) < 1e-4) and abs(closed_end[3]) > 1.0

# Real-space shape of the open orbit
samples = main_run.sol(np.linspace(0, main_period, 4001))
swing = np.ptp(samples[5])
path = np.sum(np.linalg.norm(np.diff(samples[3:], axis=1), axis=0))
length_squared = 1 / (e_over_hbar * field_main)
kz_grid = np.linspace(0, G_tube, 4001)
ky_grid = tube_ky(0.0, kz_grid)
k_path = np.sum(np.hypot(np.diff(kz_grid), np.diff(ky_grid)))
assert abs(swing / (length_squared * np.ptp(ky_grid)) - 1) < 1e-5
assert abs(path / (length_squared * k_path) - 1) < 1e-5

# ---------- neglected effects ----------
drift = drift_formula(0.0)
dressed_period, _, dressed_shift, _ = tube_run(
    0.0, field_main, velocity=lambda k: tube_velocity(k) / (1 + coupling))
dressed_drift = -dressed_shift[1] / dressed_period
assert abs(dressed_drift * (1 + coupling) / drift - 1) < 1e-6
assert np.allclose(dressed_shift, main_shift, atol=1e-4)

zeeman = const.physical_constants["Bohr magneton in eV/T"][0] * field_main
thermal = const.k / const.e * temperature
zeeman_change = 100 * (drift_formula(0.0, top=band_top + zeeman) / drift - 1)
thermal_change = 100 * (drift_formula(0.0, top=band_top + thermal) / drift - 1)
mass_change = 100 * (drift_formula(0.0, curv=curvature / 1.1) / drift - 1)


def tunnelling_exponent(separation, end):
    """Minus log of the jump probability, from the complex-momentum integral."""
    return 2 * quad(separation, 0, end)[0]


# Check the recipe on a two-level crossing with unit gap and unit slope.
def two_level(x):
    return 0.5 * np.array([[x, 1.0], [1.0, -x]])


reach = 30.0
lower = np.linalg.eigh(two_level(-reach))[1][:, 0].astype(complex)
passage = solve_ivp(lambda x, s: -1j * (two_level(x) @ s), (-reach, reach), lower,
                    method="DOP853", rtol=1e-9, atol=1e-10)
upper_state = np.linalg.eigh(two_level(reach))[1][:, 1]
jump = abs(upper_state @ passage.y[:, -1])**2
recipe = np.exp(-tunnelling_exponent(lambda q: np.sqrt(max(1 - q * q, 0.0)), 1.0))
assert abs(jump - recipe) < 1e-3


def tube_separation(q):
    """Distance in ky between the two tubes at imaginary kz = i q."""
    depth = max(band_top - 2 * hop_z * np.cosh(c_axis * q), 0.0)
    return np.sqrt(depth / free_curvature) * (np.sqrt(outer_mass) - np.sqrt(mass))


q_end = np.arccosh(band_top / (2 * hop_z)) / c_axis
breakdown_field = tunnelling_exponent(tube_separation, q_end) / e_over_hbar

# ---------- output ----------
print("TRICLINIC TEST (hbar = e = 1)")
print(f"drift speed, trajectory: {general_speed:.6f}")
print(f"drift speed, line integral: {speed_line:.6f}")
print(f"drift speed, area derivative: {speed_area:.6f}")
print(f"|cosine| between drift and G: {general_cosine:.1e}")
print(f"mean velocity along B: {general_parallel:.4f}")
print("MGB2 MODEL, rough inputs")
print(f"band top E0: {band_top:.2f} eV; hopping t: {hop_z:.2f} eV")
print(f"in-plane mass: {mass:.2f} m_e; c: {c_axis:.3f} nm")
print(f"field: {field_main:.0f} T; temperature: {temperature:.0f} K")
print("MAIN ORBIT, kx = 0")
print(f"hbar^2/(2m): {curvature:.4f} eV nm^2")
print(f"|G| = 2 pi/c: {G_tube:.3f} nm^-1")
print(f"ky at neck: {ky_grid.min():.3f} nm^-1")
print(f"ky at belly: {ky_grid.max():.3f} nm^-1")
print(f"|v_y| at neck: {2 * curvature * ky_grid.min() / hbar:.1f} km/s")
print(f"|v_y| at belly: {2 * curvature * ky_grid.max() / hbar:.1f} km/s")
print(f"drift from elliptic formula: {drift:.2f} km/s")
print(f"same drift: {drift * 1e5:.3e} cm/s")
print(f"hbar/(eB): {length_squared:.3f} nm^2")
for strength, period, distance, speed in field_table:
    print(f"B {strength:.0f} T: T {period:.4f} ps, |dy| {distance:.1f} nm, "
          f"drift {speed:.2f} km/s")
print(f"swing along c: {swing:.2f} nm = {swing / c_axis:.1f} c")
print("OTHER ORBITS at 30 T")
for kx, speed in kx_table:
    print(f"kx {kx:.1f} nm^-1: drift {speed:.2f} km/s")
print(f"critical kx: {kx_critical:.4f} nm^-1")
print(f"classical drift 1e-6 nm^-1 below critical kx: {drift_near_critical:.1f} km/s")
print(f"closed orbit kx {kx_closed:.1f} nm^-1: period {closed_period:.3f} ps")
print(f"its transverse shift: below {1e-4:.0e} nm in y and z")
print(f"its velocity along B: {closed_end[3] / closed_period:.1f} km/s")
print("NEGLECTED EFFECTS, main orbit")
print(f"phonon coupling (rough): {coupling:.1f}")
print(f"dressed drift: {dressed_drift:.1f} km/s; period {dressed_period:.3f} ps")
print(f"path per period: {path:.1f} nm; mean free path (rough) {free_path:.0f} nm")
print(f"chance of a full period unscattered: {np.exp(-path / free_path):.3f}")
print(f"field for path = mean free path: {field_main * path / free_path:.0f} T")
print(f"Zeeman shift: {1e3 * zeeman:.2f} meV; drift change {zeeman_change:.2f} %")
print(f"kB T: {1e3 * thermal:.3f} meV; drift change {thermal_change:.3f} %")
print(f"mass 10 % larger: drift change {mass_change:.1f} %")
print(f"outer tube mass (rough): {outer_mass:.2f} m_e")
print(f"breakdown field estimate: {breakdown_field:.0f} T")
print(f"tunnelling exponent at 30 T: {breakdown_field / field_main:.0f}")
print(f"two-level check: solved {jump:.4f}, recipe {recipe:.4f}")
print("tests ok")
```

Printed output:

```
TRICLINIC TEST (hbar = e = 1)
drift speed, trajectory: 1.948719
drift speed, line integral: 1.948719
drift speed, area derivative: 1.948719
|cosine| between drift and G: 3.1e-17
mean velocity along B: 0.2581
MGB2 MODEL, rough inputs
band top E0: 0.40 eV; hopping t: 0.09 eV
in-plane mass: 0.30 m_e; c: 0.352 nm
field: 30 T; temperature: 4 K
MAIN ORBIT, kx = 0
hbar^2/(2m): 0.1270 eV nm^2
|G| = 2 pi/c: 17.850 nm^-1
ky at neck: 1.316 nm^-1
ky at belly: 2.137 nm^-1
|v_y| at neck: 507.9 km/s
|v_y| at belly: 824.7 km/s
drift from elliptic formula: 656.70 km/s
same drift: 6.567e+07 cm/s
hbar/(eB): 21.940 nm^2
B 20 T: T 0.8946 ps, |dy| 587.5 nm, drift 656.70 km/s
B 30 T: T 0.5964 ps, |dy| 391.6 nm, drift 656.70 km/s
B 60 T: T 0.2982 ps, |dy| 195.8 nm, drift 656.70 km/s
swing along c: 18.01 nm = 51.2 c
OTHER ORBITS at 30 T
kx 0.5 nm^-1: drift 624.73 km/s
kx 1.0 nm^-1: drift 509.86 km/s
kx 1.3 nm^-1: drift 293.29 km/s
critical kx: 1.3162 nm^-1
classical drift 1e-6 nm^-1 below critical kx: 122.5 km/s
closed orbit kx 1.6 nm^-1: period 1.602 ps
its transverse shift: below 1e-04 nm in y and z
its velocity along B: -617.4 km/s
NEGLECTED EFFECTS, main orbit
phonon coupling (rough): 1.0
dressed drift: 328.3 km/s; period 1.193 ps
path per period: 393.7 nm; mean free path (rough) 100 nm
chance of a full period unscattered: 0.020
field for path = mean free path: 118 T
Zeeman shift: 1.74 meV; drift change 0.26 %
kB T: 0.345 meV; drift change 0.051 %
mass 10 % larger: drift change -4.7 %
outer tube mass (rough): 0.60 m_e
breakdown field estimate: 2346 T
tunnelling exponent at 30 T: 78
two-level check: solved 0.2079, recipe 0.2079
tests ok
```
